# Adiabatic kernels give no double excitations: inferring a kernel from three lines of H⁻

A frequency-independent exchange–correlation kernel shifts and mixes the single excitations of the Kohn–Sham (KS) system, but cannot add to their number. A spectrum with surplus lines therefore carries information on the frequency dependence of the kernel.

## Conventions

We set $\hbar=1$ and give frequencies in eV. The KS ground state is a closed-shell determinant of real orbitals in a finite basis, with $N_\mathrm{occ}$ doubly occupied orbitals $i$ and $N_\mathrm{virt}$ empty orbitals $a$. We treat singlet excitations. A transition $q=(i,a)$ has the frequency $\nu_q=\varepsilon_a-\varepsilon_i>0$ and the orbital product $\Phi_q=\varphi_i\varphi_a$. There are $M=N_\mathrm{occ}N_\mathrm{virt}$ transitions.

The density response $\chi=\delta n/\delta v$ obeys the Dyson equation

$$\chi=\chi_s+\chi_s f_\mathrm{Hxc}\,\chi ,$$

where $\chi_s$ is the KS response and $f_\mathrm{Hxc}$ is the Coulomb interaction plus $f_\mathrm{xc}$. An *adiabatic* kernel is real, symmetric and independent of $\omega$.

## Counting the poles

For real eigenstates with excitation energies $\omega_n$ and transition densities $\rho_n(\mathbf r)=\langle n|\hat n(\mathbf r)|0\rangle$, the Lehmann representation reads

$$\chi(\mathbf r,\mathbf r',\omega)=\sum_n\frac{2\omega_n\,\rho_n(\mathbf r)\rho_n(\mathbf r')}{\omega^2-\omega_n^2}.$$

The density is a one-body operator. By the Slater–Condon rules, its matrix element vanishes between determinants that differ in two or more spin orbitals. For H⁻ with the KS ground state $1s^2$, the configurations $2s^2$ and $2p^2$ thus contribute nothing to $\chi_s$. A singlet single excitation has $\rho=\sqrt2\,\Phi_q$, so

$$\chi_s=\sum_q\frac{4\nu_q}{\omega^2-\nu_q^2}\,\Phi_q(\mathbf r)\Phi_q(\mathbf r').$$

Write $\chi=\sum_{qq'}\Phi_q(\mathbf r)X_{qq'}\Phi_{q'}(\mathbf r')$ and $K_{qq'}=\iint\Phi_q f_\mathrm{Hxc}\Phi_{q'}$. The Dyson equation becomes $X^{-1}=X_s^{-1}-K$, where $X_s$ is diagonal with entries $4\nu_q/(\omega^2-\nu_q^2)$. With $L=\mathrm{diag}(2\sqrt{\nu_q})$, its solution is

$$X=L\,(\omega^2-\Omega)^{-1}L,\qquad \Omega_{qq'}=\nu_q^2\,\delta_{qq'}+4\sqrt{\nu_q\nu_{q'}}\,K_{qq'}.\tag{1}$$

For an adiabatic kernel, the Casida matrix $\Omega$ is a constant real symmetric $M\times M$ matrix. It has $M$ real eigenvalues, counted with multiplicity, and each goes continuously into one of the $\nu_q^2$ when $K$ is scaled to zero.

**With an adiabatic kernel, $\chi$ has at most $M$ poles in $\omega^2$, each connected to a single excitation.** Since the Coulomb term is independent of frequency, any further pole requires a frequency-dependent $f_\mathrm{xc}$.

## The data

The following values are made for the exercise and rounded, in the form that a finite-basis calculation on H⁻ would yield. They stand for three $^1S$ states formed from one single excitation and the configurations $2s^2$ and $2p^2$. The probe is the monopole operator $Q=r_1^2+r_2^2$, and the strength of line $k$ is $S_k=2\omega_k|\langle k|Q|0\rangle|^2$.

| Line $k$ | $\omega_k$ (eV) | $S_k$ (arbitrary units) |
|---|---|---|
| 1 | 10.28 | 0.46 |
| 2 | 10.86 | 1.38 |
| 3 | 11.74 | 0.16 |

The accompanying KS calculation has one $^1S$ transition in this window, from $1s$ to an $s$-type virtual orbital, at $\nu=$ 10.52 eV. Each of the four frequencies has a standard error of 0.01 eV, and each strength has a relative standard error of 5 %. All errors are independent.

## The model

We assume that this transition is uncoupled from all other KS transitions and that the three lines make up its whole response. Equation (1) then applies with $M=1$, and an adiabatic kernel gives one line where the data show three. We therefore assume the form

$$K(\omega)=f_0+\frac1{4\nu}\sum_{j=1}^2\frac{B_j}{\omega^2-d_j},\qquad d_1<d_2 .$$

The five unknowns are $f_0$, $d_1$, $d_2$, $B_1$ and $B_2$. The data supply three line positions and two independent strength ratios.

Put $x=\omega^2$, $x_k=\omega_k^2$ and $A=\nu^2+4\nu f_0$. By (1), the response to $Q$ is $4\nu\left(\int r^2\Phi\,d^3r\right)^2G(x)$, with

$$G(x)=\frac1{x-\Omega(x)},\qquad \Omega(x)=A+\sum_j\frac{B_j}{x-d_j}.\tag{2}$$

By the Lehmann representation, the residues of this response in $x$ are the $S_k$. The function $G$ is a quadratic divided by a cubic, with $xG\to1$ at large $x$, so its residues sum to one:

$$G(x)=\sum_{k=1}^3\frac{w_k}{x-x_k},\qquad w_k=\frac{S_k}{S_1+S_2+S_3}.\tag{3}$$

## Inversion

**Constant part.** Comparing the $1/x^2$ terms of (2) and (3) at large $x$ gives

$$A=\sum_kw_kx_k,\qquad f_0=\frac{A-\nu^2}{4\nu}.$$

**Pole positions.** Where $\Omega$ diverges, $G$ vanishes. On a common denominator, (3) has the numerator $x^2-sx+t$, so

$$d_{1,2}=\tfrac12\left(s\mp\sqrt{s^2-4t}\right),$$

$$s=x_1+x_2+x_3-A,\qquad t=w_1x_2x_3+w_2x_1x_3+w_3x_1x_2 .$$

Because all $w_k$ are positive, $G$ falls monotonically from $+\infty$ to $-\infty$ between adjacent poles. Both roots are therefore real, with $x_1<d_1<x_2<d_2<x_3$.

**Pole strengths.** Near $d_j$, (2) gives $G\simeq-(x-d_j)/B_j$. Differentiating (3) and writing $u_{jk}=d_j-x_k$, we find

$$\frac1{B_j}=\sum_k\frac{w_k}{u_{jk}^2}>0.\tag{4}$$

Three distinct lines with positive strengths thus fix the five parameters uniquely once $\nu$ is given.

## How the errors carry through

We work to first order in $\delta x_k=2\omega_k\,\delta\omega_k$, $\eta_k=\delta S_k/S_k$ and $\delta\nu$. Normalisation gives $\delta w_k=w_k\left(\eta_k-\sum_lw_l\eta_l\right)$, and hence

$$\delta A=\sum_kw_k\left[\delta x_k+(x_k-A)\,\eta_k\right],\qquad \delta f_0=\frac{\delta A}{4\nu}-\frac{A+\nu^2}{4\nu^2}\,\delta\nu .$$

Define $p_{jk}=B_jw_k/u_{jk}^2$. Equation (4) gives $\sum_kp_{jk}=1$, and $G(d_j)=0$ gives $\sum_kp_{jk}u_{jk}=0$. Varying the condition $\sum_kw_k/u_{jk}=0$ yields

$$\delta d_j=\sum_kp_{jk}\left(\delta x_k+u_{jk}\,\eta_k\right).\tag{5}$$

The position errors thus enter $d_j$ as a weighted mean. Line 1 has the weight 0.76 in $d_1$, and line 3 has the weight 0.92 in $d_2$. The frequency $\bar\omega_j=\sqrt{d_j}$ of a kernel pole changes by $\delta d_j/(2\bar\omega_j)$.

Varying (4) gives

$$\frac{\delta B_j}{B_j}=\sum_k(w_k-p_{jk})\,\eta_k+2\sum_k\frac{p_{jk}}{u_{jk}}\,(\delta d_j-\delta x_k).$$

Inserting (5), with $c_j=\sum_kp_{jk}/u_{jk}$, expresses this through the independent errors:

$$\frac{\delta B_j}{B_j}=\sum_k\left[2p_{jk}\left(c_j-\frac1{u_{jk}}\right)\delta x_k+\left(w_k-p_{jk}+2c_jp_{jk}u_{jk}\right)\eta_k\right].$$

For every parameter the coefficients of the $\eta_k$ sum to zero, so a common calibration error of the strengths drops out. Adding the independent contributions in quadrature gives the standard errors of the model's parameters:

| Parameter | Value | Error from frequencies | Error from strengths | Total error |
|---|---|---|---|---|
| $f_0$ (eV) | 0.144 | 0.006 | 0.004 | 0.007 |
| $\bar\omega_1$ (eV) | 10.424 | 0.008 | 0.008 | 0.011 |
| $\bar\omega_2$ (eV) | 11.665 | 0.009 | 0.005 | 0.010 |
| $B_1$ (eV⁴) | 29.4 | 1.4 | 1.1 | 1.8 |
| $B_2$ (eV⁴) | 35.3 | 1.0 | 2.0 | 2.3 |

## Consequences

**The inferred kernel is not adiabatic.** An adiabatic kernel has $B_1=B_2=0$, whereas each inferred $B_j$ exceeds ten times its standard error. This conclusion rests on the premise of one uncoupled KS transition.

**Freezing the kernel removes two lines.** Replace $K(\omega)$ by $K(0)$. Equations (2) and (3) at $x=0$ give

$$\Omega(0)=A-\sum_j\frac{B_j}{d_j}=\left(\sum_k\frac{w_k}{x_k}\right)^{-1}.$$

One line remains, at $\sqrt{\Omega(0)}=$ 10.78 eV, between lines 1 and 2. Its residue in $G$ is one, so it carries the strength of all three.

**The data leave the mixing of $2s^2$ and $2p^2$ open.** Eliminating the second and third rows and columns shows that (2) is the upper left element of $(x-H)^{-1}$, where

$$H=\begin{pmatrix}A&\sqrt{B_1}&\sqrt{B_2}\\ \sqrt{B_1}&d_1&0\\ \sqrt{B_2}&0&d_2\end{pmatrix}.$$

In the model, the first basis vector represents the single excitation and the other two span the doubly excited configurations. Rotating those two by any angle $\theta$ leaves $G$, and with it all the data, unchanged, while the second diagonal element becomes $d_1\cos^2\theta+d_2\sin^2\theta$. The data therefore determine the eigenvalues $d_1$ and $d_2$ of the doubly excited block, but not the share of $2s^2$ or $2p^2$ in either eigenvector.